# Polarizability, binding energy and the too shallow LDA highest level: a program that tests the result

```python
"""
Result under test (atomic units): an electron bound by I = kappa^2/2 in
potentials of one shape, v(r) = kappa^2 w(kappa r), has a static dipole
polarizability alpha = C/kappa^4, hence proportional to 1/I^2.
C = 9/2 for the orbital exp(-kappa r), C = 1/4 for exp(-kappa r)/r.
The naive LDA overestimate (I/|eps|)^2, with eps the highest LDA level,
is compared with computed LDA polarizabilities of the H and He atoms.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal, solve_banded
from pyscf import gto, scf, dft, cc

# ---------- radial model: polarizability from the definition ----------
step = 0.01
r = step * np.arange(1, 4001)


def ground_state(potential):
    """Lowest s level and normalized radial function u = r R."""
    diagonal = 1.0 / step**2 + potential
    off = np.full(len(r) - 1, -0.5 / step**2)
    energy, vector = eigh_tridiagonal(diagonal, off, select="i",
                                      select_range=(0, 0))
    return energy[0], vector[:, 0] / np.sqrt(step)


def radial_polarizability(potential, energy, u0):
    """Solve the first-order p-wave equation on the grid."""
    band = np.zeros((3, len(r)))
    band[0, 1:] = -0.5 / step**2
    band[1] = 1.0 / step**2 + 1.0 / r**2 + potential - energy
    band[2, :-1] = -0.5 / step**2
    response = solve_banded((1, 1), band, r * u0)
    return 2.0 / 3.0 * step * np.sum(u0 * r * response)


kappas = np.array([0.7, 1.0, 1.4])
coulomb, zero_range, well_product = [], [], []
for kappa in kappas:
    v = -kappa / r
    level, u = ground_state(v)
    assert abs(level + kappa**2 / 2) < 1e-3
    coulomb.append(radial_polarizability(v, level, u))
    u = np.sqrt(2 * kappa) * np.exp(-kappa * r)
    zero_range.append(radial_polarizability(0 * r, -kappa**2 / 2, u))
    v = -3.0 * kappa**2 * np.exp(-kappa * r)
    level, u = ground_state(v)
    assert level < 0
    well_product.append(radial_polarizability(v, level, u) * level**2)
coulomb, zero_range = np.array(coulomb), np.array(zero_range)
# tolerances cover the second-order error of the finite-difference grid
assert np.allclose(coulomb, 4.5 / kappas**4, rtol=2e-3)
assert np.allclose(zero_range, 0.25 / kappas**4, rtol=2e-3)
assert np.ptp(well_product) < 3e-3 * np.mean(well_product)

# ---------- atoms in a Gaussian basis ----------
shells = [[0, [0.02 * 2.5**k, 1.0]] for k in range(12)]
shells += [[1, [0.02 * 2.5**k, 1.0]] for k in range(7)]
shells += [[2, [0.125 * 2.5**k, 1.0]] for k in range(4)]


def atom(symbol, charge, spin):
    return gto.M(atom=symbol + " 0 0 0", basis={symbol: shells},
                 charge=charge, spin=spin, verbose=0)


def run(mol, method, field=0.0):
    """Self-consistent calculation with the perturbation field * z."""
    if method == "LDA":
        mf = dft.UKS(mol) if mol.spin else dft.RKS(mol)
        mf.xc = "lda,vwn"
        mf.grids.level = 4
    else:
        mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    core = scf.hf.get_hcore(mol) + field * mol.intor("int1e_r")[2]
    mf.get_hcore = lambda *args: core
    mf.init_guess = "1e"
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-7, 100
    mf.kernel()
    assert mf.converged
    return mf


def dipole_polarizability(mol, method, field=0.002):
    plus = run(mol, method, field).dip_moment(unit="AU", verbose=0)[2]
    minus = run(mol, method, -field).dip_moment(unit="AU", verbose=0)[2]
    return (plus - minus) / (2 * field)


# hydrogen: Hartree-Fock is free of self-interaction for one electron
hydrogen = atom("H", 0, 1)
h_exact = run(hydrogen, "HF")
h_ion = -h_exact.mo_energy[0][0]
h_alpha = dipole_polarizability(hydrogen, "HF")
assert abs(h_ion - 0.5) < 1e-3
assert abs(h_alpha - 9 / (8 * 0.5**2)) < 0.02      # finite basis

h_lda = run(hydrogen, "LDA")
energies, orbitals = h_lda.mo_energy[0], h_lda.mo_coeff[0]
h_level = energies[0]
z_elements = orbitals[:, 0] @ hydrogen.intor("int1e_r")[2] @ orbitals[:, 1:]
h_alpha_frozen = 2 * np.sum(z_elements**2 / (energies[1:] - h_level))
h_alpha_lda = dipole_polarizability(hydrogen, "LDA")
r2_matrix = hydrogen.intor("int1e_r2")
r2_exact = np.sum(r2_matrix * sum(h_exact.make_rdm1()))
r2_lda = np.sum(r2_matrix * sum(h_lda.make_rdm1()))
h_naive = (h_ion / h_level)**2
h_ratio = h_alpha_lda / h_alpha
h_ratio_frozen = h_alpha_frozen / h_alpha
size_factor = (r2_lda / r2_exact)**2
assert abs(r2_exact - 3) < 0.01
assert h_alpha_frozen > 4 / 9 * r2_lda**2          # variational bound
assert abs(h_ratio - 1) < 0.5 * (h_naive - 1)
assert abs(h_ratio_frozen - 1) < 0.5 * (h_naive - 1)
assert abs(size_factor - h_ratio) < abs(h_naive - h_ratio)

# LDA error potential of hydrogen, evaluated on the exact density
density = np.exp(-2 * r) / np.pi
hartree = (1 - np.exp(-2 * r) * (1 + r)) / r
v_xc = dft.libxc.eval_xc("lda,vwn", (density, 0 * density),
                         spin=1, deriv=1)[1][0][:, 0]
error_potential = hartree + v_xc
weight = 4 * np.pi * r**2 * density * step
assert abs(weight.sum() - 1) < 1e-4
shift_mean = np.sum(weight * error_potential)
shift_spread = np.sqrt(np.sum(weight * (error_potential - shift_mean)**2))
level_shift = h_level + h_ion
# first-order theory on a frozen density: higher orders are left out
assert abs(shift_mean - level_shift) < 0.03
assert shift_spread < shift_mean / 3

# helium: coupled cluster singles and doubles is complete for two electrons
helium = atom("He", 0, 0)


def correlated_energy(field):
    solver = cc.CCSD(run(helium, "HF", field))
    solver.conv_tol, solver.conv_tol_normt = 1e-11, 1e-8
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    return solver.e_tot


strength = 0.01
he_energy = correlated_energy(0.0)
he_alpha = 2 * (he_energy - correlated_energy(strength)) / strength**2
he_ion = run(atom("He", 1, 1), "HF").e_tot - he_energy
he_level = run(helium, "LDA").mo_energy[0]
he_alpha_lda = dipole_polarizability(helium, "LDA")
he_naive = (he_ion / he_level)**2
he_ratio = he_alpha_lda / he_alpha
assert 1 < he_ratio < 1 + 0.5 * (he_naive - 1)

# ---------- output ----------
cubic_angstrom = (constants.value("Bohr radius") * 1e10)**3
slope = np.polyfit(np.log(kappas**2 / 2), np.log(coulomb), 1)[0]
assert abs(slope + 2) < 5e-3
print("MODEL (radial grid)")
for k, a, b in zip(kappas, coulomb, zero_range):
    print(f"kappa = {k:.1f} 1/bohr, I = {k*k/2:.3f} hartree: "
          f"alpha exponential = {a:.3f}, zero-range = {b:.4f} bohr^3")
print(f"log-log slope of alpha against I, exponential: {slope:.3f}")
print(f"coefficient ratio exponential/zero-range: "
      f"{coulomb[1]/zero_range[1]:.2f}")
print("exponential well, alpha*I^2 at the three kappa (atomic units): "
      + ", ".join(f"{p:.4f}" for p in well_product))
print("HYDROGEN")
print(f"ionization energy: {h_ion:.4f} hartree")
print(f"highest LDA level: {h_level:.4f} hartree")
print(f"tail constant, exact: {np.sqrt(2*h_ion):.3f} 1/bohr")
print(f"tail constant, LDA: {np.sqrt(-2*h_level):.3f} 1/bohr")
print(f"naive factor (I/|eps|)^2: {h_naive:.2f}")
print(f"naive LDA polarizability: {h_naive*h_alpha:.2f} bohr^3")
print(f"reference polarizability: {h_alpha:.3f} bohr^3")
print(f"LDA polarizability, frozen potential: {h_alpha_frozen:.3f} bohr^3")
print(f"LDA polarizability, self-consistent: {h_alpha_lda:.3f} bohr^3")
print(f"the same converted: {h_alpha_lda*cubic_angstrom:.3f} angstrom^3")
print(f"actual factor, frozen potential: {h_ratio_frozen:.3f}")
print(f"actual factor, self-consistent: {h_ratio:.3f}")
print(f"mean square radius, exact: {r2_exact:.3f} bohr^2")
print(f"mean square radius, LDA: {r2_lda:.3f} bohr^2")
print(f"size factor (ratio of mean square radii)^2: {size_factor:.3f}")
print(f"lower bound (4/9)<r^2>^2 in LDA: {4/9*r2_lda**2:.3f} bohr^3")
print(f"level shift LDA minus exact: {level_shift:.4f} hartree")
print(f"error potential, mean over density: {shift_mean:.4f} hartree")
print(f"error potential, spread over density: {shift_spread:.4f} hartree")
print("HELIUM")
print(f"ionization energy, coupled cluster: {he_ion:.4f} hartree")
print(f"highest LDA level: {he_level:.4f} hartree")
print(f"naive factor (I/|eps|)^2: {he_naive:.2f}")
print(f"reference polarizability: {he_alpha:.3f} bohr^3")
print(f"LDA polarizability, self-consistent: {he_alpha_lda:.3f} bohr^3")
print(f"the same converted: {he_alpha_lda*cubic_angstrom:.3f} angstrom^3")
print(f"actual factor: {he_ratio:.3f}")
print("finished without a failed check")
```

Output:

```
MODEL (radial grid)
kappa = 0.7 1/bohr, I = 0.245 hartree: alpha exponential = 18.743, zero-range = 1.0412 bohr^3
kappa = 1.0 1/bohr, I = 0.500 hartree: alpha exponential = 4.500, zero-range = 0.2500 bohr^3
kappa = 1.4 1/bohr, I = 0.980 hartree: alpha exponential = 1.172, zero-range = 0.0651 bohr^3
log-log slope of alpha against I, exponential: -2.000
coefficient ratio exponential/zero-range: 18.00
exponential well, alpha*I^2 at the three kappa (atomic units): 0.6175, 0.6175, 0.6175
HYDROGEN
ionization energy: 0.5000 hartree
highest LDA level: -0.2690 hartree
tail constant, exact: 1.000 1/bohr
tail constant, LDA: 0.733 1/bohr
naive factor (I/|eps|)^2: 3.46
naive LDA polarizability: 15.55 bohr^3
reference polarizability: 4.501 bohr^3
LDA polarizability, frozen potential: 5.905 bohr^3
LDA polarizability, self-consistent: 6.064 bohr^3
the same converted: 0.899 angstrom^3
actual factor, frozen potential: 1.312
actual factor, self-consistent: 1.347
mean square radius, exact: 3.000 bohr^2
mean square radius, LDA: 3.388 bohr^2
size factor (ratio of mean square radii)^2: 1.275
lower bound (4/9)<r^2>^2 in LDA: 5.100 bohr^3
level shift LDA minus exact: 0.2310 hartree
error potential, mean over density: 0.2422 hartree
error potential, spread over density: 0.0245 hartree
HELIUM
ionization energy, coupled cluster: 0.9022 hartree
highest LDA level: -0.5704 hartree
naive factor (I/|eps|)^2: 2.50
reference polarizability: 1.385 bohr^3
LDA polarizability, self-consistent: 1.658 bohr^3
the same converted: 0.246 angstrom^3
actual factor: 1.197
finished without a failed check
```
